# Two derivations of the diffusion-limited capture coefficient for hydrogen

## First derivation: the steady current from a distant reservoir

### What dimensions fix

A trap that cannot move removes hydrogen atoms from its surroundings. Let $c_\infty$ be the number of atoms per unit volume far away and $I$ the number captured per unit time. If the atoms do not influence one another, doubling $c_\infty$ doubles $I$, so we may write

$$I=k\,c_\infty .$$

The capture coefficient $k$ has the dimensions of volume per time. Suppose that the atoms diffuse with coefficient $D$ (length squared per time), that the trap is a sphere of radius $R$, and that the current has become steady. Then $k$ can depend on $R$ and $D$ alone. Time enters through $D$, so $k$ is proportional to $D$, and one further length is needed:

$$k=\alpha RD,$$

where $\alpha$ is a pure number. The current therefore grows as the radius of the trap, not as its surface area. Both derivations below give $\alpha=4\pi$.

The argument also shows how the result can fail. Any further length $\lambda$ in the problem permits $k=RD\,f(\lambda/R)$ with an unknown function $f$. Such lengths include the diffusion distance $\sqrt{Dt}$ at finite time $t$, the length of an atomic hop, the range of an electric force, and the distance between traps. Each will be treated where it arises.

### The model and its equation

The medium is uniform, isotropic and unbounded. The atoms are neutral and independent. The trap is kept empty, and every atom that reaches $r=R$ is removed at once and never released. Here $r$ is the distance from the centre of the trap.

The particle flux is $\mathbf j=-D\nabla c$, directed from high to low concentration. With spherical symmetry, the current directed inward through a sphere of radius $r$ is

$$I(r)=-4\pi r^2 j_r=4\pi r^2D\frac{\partial c}{\partial r}.$$

A shell between $r$ and $r+dr$ gains $I(r+dr)$ at its outer face and loses $I(r)$ at its inner face. Its volume is $4\pi r^2dr$, so

$$4\pi r^2\frac{\partial c}{\partial t}=\frac{\partial I}{\partial r},
\qquad
\frac{\partial c}{\partial t}=\frac{D}{r^2}\frac{\partial}{\partial r}\left(r^2\frac{\partial c}{\partial r}\right).$$

Immediate removal gives $c(R)=0$. The reservoir gives $c\to c_\infty$ as $r\to\infty$.

### The steady solution

In the steady state the time derivative vanishes. Hence $r^2\,dc/dr$ is a constant, which we call $A$. Dividing by $r^2$ and integrating gives

$$\frac{dc}{dr}=\frac{A}{r^2},\qquad c=B-\frac{A}{r}.$$

The distant condition requires $B=c_\infty$. The condition at the trap requires $c_\infty-A/R=0$, so $A=Rc_\infty$. Thus

$$c(r)=c_\infty\left(1-\frac Rr\right),\qquad
I=4\pi D A=4\pi RD\,c_\infty,$$

and therefore

$$\boxed{k=4\pi RD.}$$

The surface area is $4\pi R^2$, but the concentration gradient at the surface is $c_\infty/R$. A larger trap has more area and a weaker gradient, and one power of $R$ cancels.

A trap centred on a flat reflecting boundary presents half a sphere to the medium. The profile above has no gradient normal to a plane through the centre, so it already satisfies the reflecting condition. Half the current remains, and $k=2\pi RD$.

If the concentration is held at $c_\infty$ on a finite sphere $r=L$, the condition there is $B-A/L=c_\infty$. With $B=A/R$ this gives $A=Rc_\infty/(1-R/L)$, so the current is larger by the factor $1/(1-R/L)$. A numerical solution of the shell balances with $L=2000R$ gave $1.0005$ times $4\pi RDc_\infty$, as this factor requires.

### Why three dimensions matter

The depletion $c_\infty R/r$ has a long tail. The number of atoms missing out to a radius $L\gg R$ is

$$\int_R^L4\pi r^2\frac{c_\infty R}{r}\,dr=2\pi Rc_\infty(L^2-R^2)\approx2\pi Rc_\infty L^2.$$

At the steady rate the trap needs a time $L^2/(2D)$ to collect them. The distant profile is thus established at a pace set by diffusion, although the current at the trap settles much earlier.

For a long absorbing cylinder the steady equation is $(r\,c')'=0$, where a prime denotes $d/dr$. With $c(R)=0$ its solution is $c=A\ln(r/R)$, which grows without limit unless $A=0$. A steady nonzero current from a finite concentration at infinity is therefore impossible in two dimensions.

### The approach to the steady current

Let the concentration be $c_\infty$ everywhere outside the trap at $t=0$. Define $w=r(c_\infty-c)$, so that $c=c_\infty-w/r$. Then

$$r^2\frac{\partial c}{\partial r}=w-r\frac{\partial w}{\partial r},
\qquad
\frac{\partial}{\partial r}\left(r^2\frac{\partial c}{\partial r}\right)=-r\frac{\partial^2w}{\partial r^2}.$$

Since $\partial c/\partial t=-(1/r)\,\partial w/\partial t$, the diffusion equation becomes

$$\frac{\partial w}{\partial t}=D\frac{\partial^2w}{\partial r^2},\qquad w(R,t)=Rc_\infty,\qquad w(r,0)=0.$$

Try $w=Rc_\infty F(\eta)$ with $\eta=(r-R)/\sqrt{4Dt}$. The left side is $-Rc_\infty\eta F'/(2t)$ and the right side is $Rc_\infty F''/(4t)$, so $F''=-2\eta F'$. Hence $F'$ is proportional to $e^{-\eta^2}$. The conditions $F(0)=1$ and $F(\infty)=0$ select the complementary error function:

$$F(\eta)=\operatorname{erfc}\eta=\frac{2}{\sqrt\pi}\int_\eta^\infty e^{-y^2}dy,
\qquad
c=c_\infty\left[1-\frac Rr\operatorname{erfc}\frac{r-R}{\sqrt{4Dt}}\right].$$

At $r=R$, differentiating $1/r$ contributes $c_\infty/R$. Differentiating the error function, whose slope at zero is $-2/\sqrt\pi$, contributes $c_\infty/\sqrt{\pi Dt}$. Multiplication by $4\pi R^2D$ gives

$$k(t)=4\pi RD\left(1+\frac{R}{\sqrt{\pi Dt}}\right).$$

At short times the second term dominates, and the trap collects like a flat surface of area $4\pi R^2$. At long times the excess disappears as $t^{-1/2}$.

The numerical solution, started from uniform concentration, tests both this law and the contrast with two dimensions. At $Dt/R^2=1$, $10$ and $100$, the three-dimensional current was $1.5641$, $1.1784$ and $1.0564$ in units of $4\pi RDc_\infty$. The formula gives the same values within $0.2\,\%$. At $Dt/R^2=10^4$ the current was $1.0056$. Between the last two times the current into a cylinder, in units of $2\pi Dc_\infty$ per unit length, fell from $0.3456$ to $0.1959$ and had not levelled off.

### Atomic hops and the meaning of the radius

In a solid, hydrogen hops between sites. Consider a simple cubic lattice of spacing $a$, on which an atom hops at total rate $\Gamma$, equally often to each of six neighbours. Independent hops add in mean square, so the mean squared displacement is $\Gamma ta^2$. Diffusion in three dimensions gives $6Dt$, hence $D=\Gamma a^2/6$.

Let one site absorb. Define $G(\mathbf s)$ as the mean number of visits to site $\mathbf s$ by an unhindered walk that starts at the trap site, with the start counted as a visit. Every later visit comes from a neighbour, so

$$G(\mathbf s)=\delta_{\mathbf s,0}+\overline{G}(\mathbf s),$$

where the bar denotes the average over the six neighbours. The steady concentration is

$$c(\mathbf s)=c_\infty\left[1-\frac{G(\mathbf s)}{G_0}\right],\qquad G_0=G(0).$$

It equals its neighbour average away from the trap, vanishes at the trap, and tends to $c_\infty$ because $G$ tends to zero far away in three dimensions. A site holds $ca^3$ atoms on average, and each neighbour sends atoms to the trap at rate $\Gamma/6$ per atom. Since $\overline G(0)=G_0-1$,

$$I=\Gamma a^3\,\overline c(0)=\Gamma a^3c_\infty\left[1-\frac{G_0-1}{G_0}\right]=\frac{6Da}{G_0}c_\infty.$$

To find $G_0$, let the walk hop at unit rate, so that each visit lasts one time unit on average. Along one axis, the hops in either direction are Poisson distributed with mean $t/6$. The probability of equal numbers is

$$\sum_{n=0}^\infty e^{-t/3}\frac{(t/6)^{2n}}{(n!)^2}=e^{-t/3}I_0(t/3),$$

with $I_0$ the modified Bessel function. The three axes are independent, and $G_0$ is the total mean time at the origin:

$$G_0=\int_0^\infty\left[e^{-t/3}I_0(t/3)\right]^3dt=1.51639.$$

Writing $k=4\pi R_{\rm eff}D$ defines

$$R_{\rm eff}=\frac{6a}{4\pi G_0}=0.3149\,a.$$

Mean capture times computed directly on periodic lattices with 16 and 32 sites per side, combined to remove an error inversely proportional to the side, also gave $0.3149\,a$. The form $4\pi RD$ thus survives discrete hopping in this model, but $R$ becomes a capture length determined by events near the trap. Continuum diffusion cannot supply its value.

### A barrier at the trap

Suppose that atoms at the surface are captured with a finite speed $\kappa$, so that $Dc'(R)=\kappa c(R)$. With $c=c_\infty(1-q/r)$, this condition reads

$$\frac{Dq}{R^2}=\kappa\left(1-\frac qR\right),\qquad q=\frac{R}{1+D/(\kappa R)}.$$

The current is $4\pi Dqc_\infty$, hence

$$k=\frac{4\pi RD}{1+D/(\kappa R)}.$$

Large $\kappa$ restores perfect absorption. Small $\kappa$ gives $k=4\pi R^2\kappa$, proportional to area, because diffusion then keeps the surface supplied. Numerical solutions with $D/(\kappa R)=0.5$ and $4$ agreed with this formula within $0.2\,\%$.

### A charged atom and a charged trap

A proton attracted by a singly negative trap has potential energy $U=-k_BT\,r_c/r$, where

$$r_c=\frac{e^2}{4\pi\varepsilon_0\varepsilon_rk_BT}$$

is the distance at which the attraction equals the thermal energy $k_BT$. Here $e$ is the elementary charge, and $\varepsilon_0\varepsilon_r$ is the permittivity of the medium. The Einstein relation gives the mobility per unit force as $D/k_BT$, so the inward current is

$$I=4\pi r^2D\left(c'+\frac{U'}{k_BT}c\right).$$

Multiplication by $e^{U/k_BT}$ turns the bracket into a derivative:

$$\frac{d}{dr}\left(c\,e^{U/k_BT}\right)=\frac{I}{4\pi D}\frac{e^{-r_c/r}}{r^2}.$$

Integrate from $R$, where $c=0$, to infinity, where $U=0$, and substitute $s=1/r$:

$$c_\infty=\frac{I}{4\pi D}\int_0^{1/R}e^{-r_cs}ds
=\frac{I}{4\pi D}\frac{1-e^{-r_c/R}}{r_c}.$$

Thus $R$ is replaced by $r_c/(1-e^{-r_c/R})$. This tends to $R$ for a weak force and to $r_c$ for a strong attraction. Direct integration of the drift-diffusion equation for $r_c/R=1.5$, and for a repulsion with $r_c/R=-1.5$, agreed within $0.02\,\%$.

## Second derivation: the mean capture time of one atom

### Symbols and results carried over

The trap has radius $R$, the atom has diffusion coefficient $D$, and $r$ is measured from the centre of the trap. A steady current from a reservoir of concentration $c_\infty$ gave $I=kc_\infty$ with $k=4\pi RD$. A finite surface speed $\kappa$ divides $k$ by $1+D/(\kappa R)$. A Coulomb attraction of range $r_c$ replaces $R$ by $r_c/(1-e^{-r_c/R})$. For hops of length $a$ to a single absorbing lattice site, the capture length is $0.3149\,a$.

The second derivation has no reservoir and no current. It follows one atom in a closed cell and asks how long the atom survives.

### The equation for the mean time

Let the number of traps per unit volume be $N$. Give each trap a spherical cell of radius $b$ with the volume available per trap:

$$\frac{4\pi b^3}{3}N=1.$$

The outer surface reflects, which approximates evenly spaced traps, whose true cells are not exactly spherical: for each atom that leaves a cell, another enters from a neighbouring cell.

Let $T(r)$ be the mean time to capture from a start at $r$. In a short time $\delta t$ the atom makes a random displacement $\boldsymbol\delta$ with zero mean and $\langle\delta_i\delta_j\rangle=2D\,\delta t\,\delta_{ij}$. The time already spent plus the mean time remaining must equal $T$:

$$T(\mathbf r)=\delta t+\langle T(\mathbf r+\boldsymbol\delta)\rangle
=\delta t+T(\mathbf r)+D\,\delta t\,\nabla^2T.$$

The term linear in $\boldsymbol\delta$ averages to zero, and the quadratic term is $\tfrac12\cdot2D\,\delta t\,\nabla^2T$. Hence

$$D\nabla^2T=-1.$$

At the trap $T(R)=0$. Near the outer wall, reflection makes the mean displacement inward and of order $\sqrt{D\,\delta t}$. This would add a term of order $\sqrt{D\,\delta t}\,T'(b)$, which nothing else of that order can balance, so $T'(b)=0$.

### Solution and average

In spherical form $(r^2T')'=-r^2/D$. Integrating from $r$ to $b$ with $T'(b)=0$ gives

$$r^2T'=\frac{b^3-r^3}{3D},\qquad T'=\frac{b^3}{3Dr^2}-\frac{r}{3D}.$$

A second integration, from $R$, gives

$$T(r)=\frac{b^3}{3D}\left(\frac1R-\frac1r\right)-\frac{r^2-R^2}{6D}.$$

Now average over starting points spread uniformly through $R<r<b$. The required averages are

$$\left\langle\frac1r\right\rangle=\frac{3(b^2-R^2)}{2(b^3-R^3)},\qquad
\langle r^2\rangle=\frac{3(b^5-R^5)}{5(b^3-R^3)}.$$

Taking out the factor $b^3/(3DR)$ and setting $x=R/b$,

$$\langle T\rangle=\frac{b^3}{3DR}\left[1-R\left\langle\frac1r\right\rangle-\frac{R(\langle r^2\rangle-R^2)}{2b^3}\right].$$

For small $x$, the second term in the bracket is $-\tfrac32x$ and the third is $-\tfrac3{10}x$, each with corrections no larger than order $x^3$. Since $b^3/3=1/(4\pi N)$,

$$\langle T\rangle=\frac{1}{4\pi RDN}\left[1-\frac{9R}{5b}+O\left(\frac{R^3}{b^3}\right)\right].$$

For $b\gg R$ the atom crosses its cell in a time of order $b^2/D$, shorter than $\langle T\rangle$ by a factor of order $R/b$. It therefore loses memory of its starting point before capture. The chance of capture per unit time is then nearly constant and equals $1/\langle T\rangle$. Setting this equal to $kN$ gives

$$k=4\pi RD\left[1+\frac{9R}{5b}+O\left(\frac{R^2}{b^2}\right)\right]\longrightarrow4\pi RD .$$

The slowest decay rate of the diffusion equation in such a cell is a separate test. For $b/R=20$ and $50$, its ratio to $4\pi RDN$ agreed with $1+9R/(5b)$ within $0.0125$ and $0.002$, respectively, which are differences of order $(R/b)^2$.

### What the two derivations assume

Both use isotropic diffusion, independent atoms, a fixed trap and perfect absorption. Their common limit therefore does not test those assumptions.

They differ in how atoms are supplied and in what is called the concentration. The first needs a reservoir, an empty trap and enough time for a steady current. It gives the rate at one isolated trap and also describes the transient. The second needs a closed cell and uniformly distributed starting points. It gives the lifetime of an atom directly, but needs $R\ll b$ before one rate describes the decay.

At finite spacing the difference can be seen explicitly. If atoms are created uniformly at rate $g$ per unit volume, the steady concentration obeys $D\nabla^2c=-g$ with the same boundary conditions as $T$, so $c=gT$. Dividing the current by the mean concentration gives the correction $1+9x/5$ found above. Dividing it by the concentration at the cell edge uses

$$T(b)=\frac{b^3}{3DR}\left(1-\frac{3x}{2}+\frac{x^3}{2}\right)$$

and gives $1+3x/2$ to first order. A reservoir held at $r=b$ gives $1+x$ to first order. All three tend to one as $x\to0$, and in that limit $k$ no longer depends on how the atoms are supplied.

### From one trap to a film

For dilute, mostly empty traps, the mean concentration obeys

$$\frac{dc}{dt}=-kNc,\qquad \tau=\frac1{kN},\qquad
\ell=\sqrt{D\tau}=\frac1{\sqrt{4\pi RN}} .$$

The lifetime $\tau$ depends on $D$, but the capture length $\ell$ does not: a faster atom is caught sooner, after covering the same typical distance.

In a film of thickness $d$ whose faces also absorb, let $P(z)$ be the probability of reaching a face before a trap, with $z$ measured from the centre. In a time $\delta t$ the atom is trapped with probability $\delta t/\tau$. The argument used for $T$ then gives $DP''=P/\tau$, with $P=1$ at $z=\pm d/2$. Hence

$$P(z)=\frac{\cosh(z/\ell)}{\cosh(d/2\ell)}.$$

### Deuterium

Consider classical hopping over a barrier. The hopping rate is the probability density at the barrier top times the mean forward velocity, $\sqrt{k_BT/2\pi m}$ for mass $m$. The probability density does not depend on mass. At equal barrier, hop length and $R$,

$$\frac{k_{\rm D}}{k_{\rm H}}=\sqrt{\frac{m_{\rm H}}{m_{\rm D}}}=0.707 .$$

Quantum motion along the path changes this ratio. For a cosine barrier of height $E$ and period $a$, the curvature has the magnitude $(E/2)(2\pi/a)^2$ both in the well and at the top. Setting it equal to $m\omega^2$ gives $\omega=(2\pi/a)\sqrt{E/2m}$. Let $u=\hbar\omega/k_BT$. The classical partition function of the well, $1/u$, is replaced by

$$\sum_{n=0}^\infty e^{-u(n+1/2)}=\frac1{2\sinh(u/2)},$$

which raises the rate by $\sinh(u/2)/(u/2)$. For the top we take as given the transmission probability of a parabolic barrier, $1/(1+e^{-2\pi y/u})$, where $yk_BT$ is the energy above the top. Its thermal average follows from the substitution $v=e^{-2\pi y/u}$ and a standard integral:

$$\int_{-\infty}^{\infty}\frac{e^{-y}\,dy}{1+e^{-2\pi y/u}}
=\frac{u}{2\pi}\int_0^\infty\frac{v^{u/2\pi-1}}{1+v}\,dv
=\frac{u/2}{\sin(u/2)},\qquad u<2\pi .$$

The product of the two factors is $\sinh(u/2)/\sin(u/2)$. Motion across the path is left out.

### Worked example: atomic hydrogen in thermal SiO₂

Take rough typical values at $300$ K: $D=D_0e^{-E/k_BT}$ with $D_0=10^{-4}$ cm²/s and $E=0.20$ eV, $R=0.30$ nm, and $N=10^{18}$ cm⁻³. The film is $100$ nm thick and contains $10^{15}$ hydrogen atoms per cm³. With $k_BT=0.02585$ eV,

$$D=10^{-4}e^{-0.20/0.02585}=4.37\times10^{-8}\ \text{cm}^2/\text{s},$$

$$k=4\pi(3.0\times10^{-8})(4.37\times10^{-8})
=1.65\times10^{-14}\ \text{cm}^3/\text{s},$$

or $1.65\times10^{-20}$ m³/s. An empty trap captures $16$ atoms per second if the surrounding concentration is maintained. The lifetime of an atom is $\tau=1/(kN)=61$ µs, and $\ell=16$ nm.

Several neglected effects are small here. For an isolated trap, the transient excess after a time $\tau$ is $1.0\,\%$ of $k$. Among evenly spaced traps the transient has died out by then, because an atom crosses its cell in a time of order $b^2/D\approx9$ µs. The cell radius is $6.2$ nm, and the spherical-cell model gives a decay rate $9.4\,\%$ above $kN$; this does not give the correction for random positions. From the film centre, $9.3\,\%$ of the atoms reach absorbing faces when the trapping rate is $kN$, and about $8\,\%$ with the larger cell rate. For the film as a whole this loss is not small: the average of $P(z)$ over the thickness is $(2\ell/d)\tanh(d/2\ell)=0.32$.

Two hydrogen atoms have relative diffusion coefficient $2D$, because their independent mean squared displacements add. With the same $R$, pairing into H₂ removes atoms at $2\times10^{-3}$ of the trapping rate. At most $10^{-3}$ of the traps can fill. For a binding energy of $1.5$ eV and an attempt rate of $10^{13}$ s⁻¹, a filled trap releases its atom at $1.3\times10^{-6}$ s⁻¹ even at $400$ K.

Other effects are large. Hops of $0.50$ nm to a single absorbing site give $R_{\rm eff}=0.157$ nm and multiply $k$ by $0.52$. For an extra capture barrier $E_x$, a layer of thickness $a$ supplies attempts at speed $a\Gamma/6=D/a$, so $\kappa\approx(D/a)e^{-E_x/k_BT}$. With $E_x=0.10$ eV, this estimate lowers $k$ to about $0.012$ of its value. Since the hop is longer than $R$, the continuum formula is rough here, and the factor may be wrong by a few times.

For a proton with the same $D$ and an isolated negative trap, taking $\varepsilon_r=3.9$, $r_c=14.3$ nm and $k$ rises by a factor of $48$. At the chosen density, however, $r_c$ exceeds the cell radius. The fields of neighbouring charges then overlap, and the rate depends on where the compensating positive charge lies. If it is spread uniformly through the cell, $U'/k_BT=r_c/r^2-r_cr/b^3$. A uniform $c$ then gives $I(r)=4\pi Dr_cc\,(1-r^3/b^3)$, which vanishes at $b$, and apart from a thin layer at the trap the concentration decays at the rate $3Dr_c/b^3=4\pi Dr_cN$, the isolated-trap value. If the compensating charge lies on the cell wall, the decay rate is about $1.5$ times larger. The factor $48$ also assumes the same $D$; a proton in the oxide has its own migration barrier, generally higher, and this can outweigh the Coulomb gain.

Lowering the migration barrier by $0.05$ eV multiplies $k$ by $6.9$. Heating to $400$ K gives the same factor, because $E(1-300/400)=0.05$ eV; then $k=1.1\times10^{-13}$ cm³/s. The path quantum factors are $1.085$ for hydrogen and $1.042$ for deuterium, which lowers the deuterium ratio from $0.707$ to $0.68$. These factors treat the well as harmonic and the top as parabolic; the full cosine potential lowers them to about $1.081$ and $1.040$ and leaves the ratio at $0.68$. They show only the size of the effect in this model. Classical hopping over that barrier would give $D_0\approx a^2\omega/2\pi\approx1.5\times10^{-2}$ cm²/s, far above the value chosen here, so the model does not account for the chosen $D$.

### Relation to real oxides

Hydrogen in the oxide of a silicon device may be neutral or charged, and its sites and barriers vary in a glass. The chosen trap density is probably high for a well-grown thermal film. At $10^{16}$ cm⁻³, with all else fixed, $\tau$ would be a hundred times longer and $\ell$ ten times longer, about $160$ nm. This exceeds the film thickness, so the faces would then matter more than the traps. Of the changes tried above, only two moved $k$ by more than a factor of ten: opposite charges on the atom and an isolated trap, and an extra barrier to capture. The value $1.6\times10^{-14}$ cm³/s is thus a diffusion-limited estimate for neutral hydrogen with the stated parameters, not a property of SiO₂. The numerical output below lists the values used.

## Calculated quantities

```
SOLVER TESTS (R = D = 1)
steady current / (4 pi R D c_inf): 1.0005
steady c/c_inf at r = 2R: 0.5003
Dt/R^2 = 1: current 3D 1.5641, 2D 0.9838
Dt/R^2 = 10: current 3D 1.1784, 2D 0.5339
Dt/R^2 = 100: current 3D 1.0564, 2D 0.3456
Dt/R^2 = 10000: current 3D 1.0056, 2D 0.1959
lattice mean visits G0: 1.51639
lattice R_eff/a, formula: 0.3149
lattice R_eff/a, direct solution: 0.3149
EXAMPLE INPUTS (rough typical values)
temperature: 300 K; kT: 0.02585 eV
D0: 1.0e-04 cm2/s; migration barrier: 0.20 eV
R: 0.30 nm; hop length: 0.50 nm
film thickness: 100 nm
trap density: 1.0e+18 cm^-3
hydrogen density: 1.0e+15 cm^-3
EXAMPLE RESULTS
D: 4.367e-08 cm2/s
k = 4 pi R D: 1.646e-14 cm3/s = 1.646e-20 m3/s
k for trap on reflecting plane: 8.231e-15 cm3/s
capture rate per empty trap: 16.46 1/s
hydrogen lifetime: 60.75 microseconds
capture length: 16.29 nm
classical k_D/k_H: 0.7074
NEGLECTED EFFECTS
settling time R^2/D: 20.61 ns
transient excess at one lifetime: 1.04 %
trap cell radius b: 6.20 nm
evenly spaced traps, rate / (kN): 1.0936
single-site lattice R_eff: 0.1574 nm
single-site lattice k / k: 0.525
extra capture barrier: 0.10 eV
k factor from extra capture barrier: 0.0124
relative permittivity: 3.9
Coulomb length r_c: 14.28 nm
k factor, proton and negative trap, same D: 47.6
escape from film centre to absorbing faces: 9.26 %
H2 pairing / trapping: 2.00e-03
largest filled trap share: 1.00e-03
binding: 1.5 eV; attempt rate: 1.0e+13 1/s
release rate at 400 K: 1.26e-06 1/s
k factor for 0.05 eV lower migration barrier: 6.92
path quantum energy hbar omega, H: 25.59 meV
path quantum rate factors: H 1.0851, D 1.0417
k_D/k_H with path factors: 0.6791
k at 400 K: 1.139e-13 cm3/s
k(400 K)/k(300 K): 6.92
```
